# Screening, Depletion and Tunnelling in a BaTiO₃/Nb:SrTiO₃ Junction: a numerical check

```python
"""Metal / BaTiO3 / n-type Nb:SrTiO3 tunnel junction at zero bias.
Result under test: the common displacement D solves
  psi(D) + D*l_m/eps0 + d*E_f(D) = (zeta + offset - metal_barrier)/e,
with two stable roots. Negative D depletes SrTiO3 over W = |D|/(e*N), and
this layer lengthens the tunnel barrier; positive D accumulates electrons.
psi: surface potential; zeta: bulk band edge from the Fermi level;
E_f: BaTiO3 field; l_m: effective metal screening length; d: film thickness.
SI units inside, except lengths in nm and energies in eV where named.
"""
import cmath
import numpy as np
from scipy.constants import e, epsilon_0, hbar, k, m_e
from scipy.integrate import quad, simpson, solve_ivp, trapezoid
from scipy.optimize import brentq

NM = 1e-9
TEMP = 300.0
VT = k * TEMP / e
PS = 0.40                 # spontaneous displacement, C/m2
EPS_F = 40 * epsilon_0    # BaTiO3 permittivity at +-PS
THICK = 4.0               # nm
METAL_LENGTH = 0.005      # nm, screening length / ionic permittivity
EPS_S = 300 * epsilon_0   # low-field SrTiO3 permittivity
BETA = 7e9                # V m5/C3
METAL_BARRIER = 0.60      # eV
OFFSET = 0.30             # eV
M_LIGHT, M_HEAVY = 0.7, 7.0
GAP = 3.2                 # eV
METAL_DEPTH = 5.0         # eV, used only in the wave calculation
MASS_DOS = 3 ** (2 / 3) * (M_LIGHT**2 * M_HEAVY) ** (1 / 3)
NC = 2 * (MASS_DOS * m_e * k * TEMP / (2 * np.pi * hbar**2)) ** 1.5
KAPPA = np.sqrt(2 * M_LIGHT * m_e * e) / hbar * NM
U_STEP = 0.05
U_GRID = np.arange(0, 9.0001, U_STEP)
U2 = U_GRID**2
U4 = U2**2


def fermi_half(eta):
    return 4 / np.sqrt(np.pi) * U_STEP * np.sum(U2 / (1 + np.exp(U2 - eta)))


def fermi_three_half(eta):
    return 8 / (3 * np.sqrt(np.pi)) * U_STEP * np.sum(
        U4 / (1 + np.exp(U2 - eta)))


def reduced_level(N):
    return brentq(lambda eta: NC * fermi_half(eta) - N, -10, 30)


def pressure(eta):
    return NC * k * TEMP * fermi_three_half(eta)


def field_energy(D, beta=BETA):
    return D**2 / (2 * EPS_S) + beta * D**4 / 4


def ferro_field(D):
    return (D**3 / PS**2 - D) / (2 * EPS_F)


def surface_potential(D, N, eta, beta=BETA):
    if D == 0:
        return 0.0
    u, p0 = field_energy(D, beta), pressure(eta)

    def balance(v):
        return pressure(eta + v) - p0 - N * k * TEMP * v - u

    if D > 0:
        v = brentq(balance, 0, 40, xtol=1e-12)
    else:
        v = brentq(balance, -(u + p0) / (N * k * TEMP) - 1, 0, xtol=1e-12)
    return v * VT


def alignment(eta):
    return -eta * VT + OFFSET - METAL_BARRIER


def stack_residual(D, psi, eta):
    return (psi + D * METAL_LENGTH * NM / epsilon_0
            + THICK * NM * ferro_field(D) - alignment(eta))


def stable_states(N, beta=BETA):
    eta = reduced_level(N)

    def residual(D):
        return stack_residual(D, surface_potential(D, N, eta, beta), eta)

    grid = np.linspace(-0.5, 0.5, 201)
    values = np.array([residual(D) for D in grid])
    roots = [brentq(residual, grid[i], grid[i + 1], xtol=1e-12)
             for i in range(len(grid) - 1) if values[i] < 0 < values[i + 1]]
    assert len(roots) == 2 and roots[0] < 0 < roots[1]
    reserve = -np.min(values[grid > 0])
    return roots, eta, reserve


def poisson_march(N, eta, sign):
    """Integrate from bulk SrTiO3 to the interface without a first integral."""
    p0, delta = pressure(eta), 1e-4
    slope = NC * (fermi_half(eta + delta / VT)
                  - fermi_half(eta - delta / VT)) / (2 * delta)
    phi0 = sign * delta
    D0 = phi0 * np.sqrt(EPS_S * e * slope)

    def rhs(s, y):
        phi, D, _ = y
        level = eta + phi / VT
        n = NC * fermi_half(level)
        energy = field_energy(D) + e * n * phi - pressure(level) + p0
        return [NM * (D / EPS_S + BETA * D**3), NM * e * (n - N), NM * energy]

    def interface(s, y):
        return stack_residual(y[1], y[0], eta)

    interface.terminal = True
    interface.direction = sign
    sol = solve_ivp(rhs, (0, 150), [phi0, D0, phi0 * D0 / 2],
                    events=interface, dense_output=True, max_step=0.05,
                    rtol=1e-8, atol=1e-11)
    assert len(sol.t_events[0]) == 1
    return sol


def action(energy, x, edge):
    return 2 * KAPPA * trapezoid(np.sqrt(np.maximum(edge - energy, 0)), x)


def profile(sol, eta):
    psi, D, _ = sol.y[:, -1]
    left = METAL_BARRIER + D * METAL_LENGTH * NM / epsilon_0
    right = -eta * VT - psi + OFFSET
    xf = np.linspace(0, THICK, 2001)
    edge_f = left + (right - left) * xf / THICK
    xs = np.linspace(0, sol.t[-1], 3001)
    edge_s = -eta * VT - sol.sol(sol.t[-1] - xs)[0]
    return dict(left=left, right=right, xf=xf, vf=edge_f, xs=xs, vs=edge_s)


def fermi_width(p):
    lo, hi = min(p["left"], p["right"]), max(p["left"], p["right"])
    ferro = THICK if lo >= 0 else THICK * max(hi, 0) / (hi - lo)
    semi = 0.0
    if p["vs"][0] > 0:
        semi = float(np.interp(0, p["vs"][::-1], p["xs"][::-1]))
    return ferro + semi, semi


def linear_action(p):
    a, b = p["left"], p["right"]
    return 4 * KAPPA * THICK / 3 * (
        max(b, 0) ** 1.5 - max(a, 0) ** 1.5) / (b - a)


def log_transmission(p, step):
    """Wave equation at the Fermi level, by exact propagation in thin slices."""
    nf = round(THICK / step)
    length = p["xs"][-1]
    ns = int(np.ceil(length / step))
    hf, hs = THICK / nf, length / ns
    vf = np.interp((np.arange(nf) + 0.5) * hf, p["xf"], p["vf"])
    vs = np.interp((np.arange(ns) + 0.5) * hs, p["xs"], p["vs"])
    k_bulk = KAPPA * np.sqrt(-p["vs"][-1])
    k_metal = KAPPA * np.sqrt(METAL_DEPTH)
    wave, slope = 1 + 0j, 1j * k_bulk
    for potentials, h in ((vs[::-1], hs), (vf[::-1], hf)):
        for v in potentials:
            q = KAPPA * cmath.sqrt(complex(v))
            c, s = cmath.cosh(q * h), cmath.sinh(q * h)
            wave, slope = wave * c - slope * s / q, slope * c - wave * q * s
    incoming = (wave + slope / (1j * k_metal)) / 2
    return float(np.log(k_bulk / k_metal) - 2 * np.log(abs(incoming)))


def thermal_conductance(p, eta, include_semiconductor=True):
    energies = np.linspace(-eta * VT, 1.6, 1001)
    weights = []
    for energy in energies:
        s = action(energy, p["xf"], p["vf"])
        if include_semiconductor:
            s += action(energy, p["xs"], p["vs"])
        weights.append(1 / ((1 + np.exp(s)) * (1 + np.exp(energy / VT))))
    weights = np.array(weights)
    return trapezoid(weights, energies), energies[np.argmax(weights)]


def analyse(N):
    roots, eta, reserve = stable_states(N)
    states = []
    for D, sign in zip(roots, (-1, 1)):
        sol = poisson_march(N, eta, sign)
        psi = surface_potential(D, N, eta)
        assert abs(sol.y[1, -1] - D) < 1e-4 * abs(D)
        assert abs(sol.y[0, -1] - psi) < 2e-4 * abs(psi)
        p = profile(sol, eta)
        width, extra = fermi_width(p)
        sf = action(0, p["xf"], p["vf"])
        ss = action(0, p["xs"], p["vs"])
        assert abs(sf - linear_action(p)) < 2e-3 * sf
        G, peak = thermal_conductance(p, eta)
        states.append(dict(D=D, psi=psi, sol=sol, p=p, width=width,
                           extra=extra, sf=sf, ss=ss, G=G, peak=peak))
    return dict(N=N, eta=eta, reserve=reserve, off=states[0], on=states[1],
                W=-roots[0] / (e * N) / NM)


# The Fermi integral is checked by adaptive quadrature of its definition.
reference = 2 / np.sqrt(np.pi) * quad(
    lambda t: np.sqrt(t) / (1 + np.exp(t - 1.5)), 0, 60, epsabs=1e-11)[0]
assert abs(fermi_half(1.5) - reference) < 1e-7

dopings = np.array([1.5, 2, 3, 5, 10]) * 1e26
results = [analyse(N) for N in dopings]
example = results[2]
off, on, eta, N = example["off"], example["on"], example["eta"], example["N"]

# Integrated free energy is compared with the work integral of psi over D.
for state in (off, on):
    Ds = np.linspace(0, state["D"], 201)
    work = simpson([surface_potential(D, N, eta) for D in Ds], x=Ds)
    assert abs(state["sol"].y[2, -1] - work) < 5e-4 * abs(work)

# The full-depletion formula is compared with spatial Poisson integration.
psi_depletion = -(field_energy(off["D"]) + pressure(eta)) / (e * N)
assert abs(psi_depletion - off["sol"].y[0, -1]) < 2e-4

# The doping at the edge of local single-domain stability.
D_turn = PS / np.sqrt(3)
E_turn = PS / (3 * np.sqrt(3) * EPS_F)


def doping_balance(density):
    level = reduced_level(density)
    bending = (THICK * NM * E_turn - D_turn * METAL_LENGTH * NM / epsilon_0
               - alignment(level))
    return e * density * bending - field_energy(D_turn) - pressure(level)


N_limit = brentq(doping_balance, 3e25, 3e26)
limit_solution = poisson_march(N_limit, reduced_level(N_limit), -1)
assert abs(limit_solution.y[1, -1] + D_turn) < 2e-4

# Width, bending and tunnelling claims are tested on the computed profiles.
assert np.all(np.diff([r["W"] for r in results]) < 0)
assert np.all(np.diff([abs(r["off"]["psi"]) for r in results]) < 0)
assert all(r["off"]["width"] > r["on"]["width"] for r in results)
assert all(abs(r["off"]["psi"]) < GAP for r in results)
logs = []
for state in (off, on):
    coarse = log_transmission(state["p"], 0.02)
    fine = log_transmission(state["p"], 0.01)
    assert abs(fine - coarse) < 0.05
    assert abs(fine + state["sf"] + state["ss"]) < 3
    logs.append((fine, abs(fine - coarse)))

G_ferro, _ = thermal_conductance(off["p"], eta, False)
assert G_ferro > off["G"]
linear_roots, linear_eta, _ = stable_states(N, beta=0)
linear_psi = surface_potential(linear_roots[0], N, linear_eta, beta=0)
fields = {name: s["D"] / EPS_S + BETA * s["D"]**3
          for name, s in (("off", off), ("on", on))}
subband = 2.33810741 * (hbar**2 / (2 * M_HEAVY * m_e)) ** (1 / 3) * (
    e * fields["on"] / 2) ** (2 / 3) / e
zener = 4 * KAPPA * GAP**1.5 / (3 * abs(fields["off"]) * NM)

print("Rough typical inputs; off = depleted, on = accumulated")
print(f"T = {TEMP:.0f} K; BaTiO3 thickness = {THICK:.1f} nm")
print(f"Ps = {PS*100:.0f} uC/cm2; BaTiO3 rel. permittivity = {EPS_F/epsilon_0:.0f}")
print(f"SrTiO3 rel. permittivity = {EPS_S/epsilon_0:.0f}; beta = {BETA:.1e} V m5/C3")
print(f"Effective metal screening length = {METAL_LENGTH:.3f} nm")
print(f"Metal barrier = {METAL_BARRIER:.2f} eV; band offset = {OFFSET:.2f} eV")
print(f"Light, heavy, total DOS masses = {M_LIGHT:.1f}, {M_HEAVY:.1f}, {MASS_DOS:.3f} m_e")
print(f"SrTiO3 gap = {GAP:.1f} eV; metal band depth = {METAL_DEPTH:.1f} eV")
print("Doping scan: N(cm-3), W(nm), off/on potential(V), off/on width(nm)")
for r in results:
    print(f"{r['N']/1e6:.1e} {r['W']:.2f} {r['off']['psi']:.3f}/"
          f"{r['on']['psi']:.3f} {r['off']['width']:.2f}/{r['on']['width']:.2f}")
print("Exponents: N(cm-3), off BaTiO3+SrTiO3, on total; log10(Gon/Goff)")
for r in results:
    a, b = r["off"], r["on"]
    print(f"{r['N']/1e6:.1e} {a['sf']:.2f}+{a['ss']:.2f} "
          f"{b['sf']+b['ss']:.2f}; {np.log10(b['G']/a['G']):.2f}")
print(f"Example doping = {N/1e6:.1e} cm-3; zeta = {-eta*VT:.4f} eV")
print(f"Alignment voltage = {alignment(eta):.4f} V")
for name, s in (("off", off), ("on", on)):
    Ef = ferro_field(s["D"])
    print(f"{name}: D = {s['D']*100:.2f}, P = {(s['D']-epsilon_0*Ef)*100:.2f} uC/cm2")
    print(f"{name}: BaTiO3 field = {Ef/1e8:.3f}, SrTiO3 surface field = {fields[name]/1e8:.3f} MV/cm")
    print(f"{name}: metal drop = {s['D']*METAL_LENGTH*NM/epsilon_0:.3f} V")
    print(f"{name}: BaTiO3 edges = {s['p']['left']:.3f}, {s['p']['right']:.3f} eV")
print(f"Off SrTiO3 edge at interface = {off['p']['vs'][0]:.3f} eV")
print(f"Extra barrier width at Fermi level = {off['extra']:.2f} nm")
print(f"Full-depletion surface potential = {psi_depletion:.4f} V")
print(f"Turning D = {D_turn*100:.2f} uC/cm2; turning field = {E_turn/1e8:.3f} MV/cm")
print(f"Single-domain doping limit = {N_limit/1e6:.2e} cm-3")
print(f"Wave ln T off/on = {logs[0][0]:.2f}/{logs[1][0]:.2f}")
print(f"Slice-halving shifts off/on = {logs[0][1]:.1e}/{logs[1][1]:.1e}")
print(f"Most weighted energy off/on at 300 K = {off['peak']:.3f}/{on['peak']:.3f} eV")
print(f"300 K Gon/Goff = {on['G']/off['G']:.2e}")
print(f"300 K ratio without depletion barrier = {on['G']/G_ferro:.2e}")
print(f"300 K reduction by depletion barrier = {G_ferro/off['G']:.2e}")
print(f"Off potential with constant permittivity = {linear_psi:.3f} V")
print(f"Heavy-band triangular-well energy = {subband:.3f} eV")
print(f"On-state voltage reserve = {example['reserve']:.3f} V")
print(f"Off exponent for heavy mass = {(off['sf']+off['ss'])*np.sqrt(M_HEAVY/M_LIGHT):.1f}")
print(f"Mean donor spacing = {N**(-1/3)/NM:.2f} nm")
print(f"One-band exponent of a gap-high triangular barrier at maximum off field = {zener:.1f}")
print("checks complete")
```

Output:

```
Rough typical inputs; off = depleted, on = accumulated
T = 300 K; BaTiO3 thickness = 4.0 nm
Ps = 40 uC/cm2; BaTiO3 rel. permittivity = 40
SrTiO3 rel. permittivity = 300; beta = 7.0e+09 V m5/C3
Effective metal screening length = 0.005 nm
Metal barrier = 0.60 eV; band offset = 0.30 eV
Light, heavy, total DOS masses = 0.7, 7.0, 3.137 m_e
SrTiO3 gap = 3.2 eV; metal band depth = 5.0 eV
Doping scan: N(cm-3), W(nm), off/on potential(V), off/on width(nm)
1.5e+20 11.24 -0.989/0.209 16.25/4.00
2.0e+20 9.11 -0.928/0.202 12.91/4.00
3.0e+20 6.64 -0.813/0.192 9.71/4.00
5.0e+20 4.34 -0.646/0.179 7.11/4.00
1.0e+21 2.35 -0.441/0.161 5.16/4.00
Exponents: N(cm-3), off BaTiO3+SrTiO3, on total; log10(Gon/Goff)
1.5e+20 31.52+45.46 21.69; 8.70
2.0e+20 30.77+33.61 21.62; 7.71
3.0e+20 29.39+20.97 21.49; 6.07
5.0e+20 27.32+10.53 21.25; 4.00
1.0e+21 24.40+3.25 20.67; 1.51
Example doping = 3.0e+20 cm-3; zeta = -0.0389 eV
Alignment voltage = -0.3389 V
off: D = -31.93, P = -32.07 uC/cm2
off: BaTiO3 field = 1.636, SrTiO3 surface field = -3.480 MV/cm
off: metal drop = -0.180 V
off: BaTiO3 edges = 0.420, 1.074 eV
on: D = 30.86, P = 31.02 uC/cm2
on: BaTiO3 field = -1.764, SrTiO3 surface field = 3.219 MV/cm
on: metal drop = 0.174 V
on: BaTiO3 edges = 0.774, 0.069 eV
Off SrTiO3 edge at interface = 0.774 eV
Extra barrier width at Fermi level = 5.71 nm
Full-depletion surface potential = -0.8129 V
Turning D = 23.09 uC/cm2; turning field = 2.174 MV/cm
Single-domain doping limit = 9.32e+19 cm-3
Wave ln T off/on = -50.25/-20.44
Slice-halving shifts off/on = 1.0e-05/9.4e-05
Most weighted energy off/on at 300 K = 0.704/0.145 eV
300 K Gon/Goff = 1.17e+06
300 K ratio without depletion barrier = 1.09e+04
300 K reduction by depletion barrier = 1.07e+02
Off potential with constant permittivity = -0.538 V
Heavy-band triangular-well energy = 0.122 eV
On-state voltage reserve = 0.281 V
Off exponent for heavy mass = 159.3
Mean donor spacing = 1.49 nm
One-band exponent of a gap-high triangular barrier at maximum off field = 94.0
checks complete
```
